# Peak tensile stress for pad cratering under a sliding contact

**Premises and conventions.** The solid fills $z\ge 0$ and is linear elastic and isotropic, with shear modulus $G$ and Poisson ratio $0\le\nu\le\tfrac12$. Strains are small. Tension is positive. Two tractions are prescribed on the disc $r\le a$ of the surface:

- Hertz pressure $p=p_0\sqrt{1-r^2/a^2}$, pressing into the solid;
- friction $q=\mu p$ with $\mu\ge0$, acting on the solid along $+x$, the direction in which the slider moves. Its peak is $q_0=\mu p_0$.

The rest of the surface is free. The trailing edge is the point $(-a,0)$. Since the tractions are prescribed and the solid is linear, the stresses of the two loads add.

Hooke's law at the surface, solved for an in-plane stress, reads

$$\sigma_x=\frac{2G}{1-\nu}\,(\varepsilon_x+\nu\varepsilon_y)+\frac{\nu}{1-\nu}\,\sigma_z ,$$

and likewise for any other pair of perpendicular in-plane directions.

## Problem 1. Surface stress of the pressure

A normal point force $P$ moves surface points towards itself by (Boussinesq)

$$u_r=-\frac{(1-2\nu)P}{4\pi G\,r}.$$

Find the in-plane surface stresses of the Hertz pressure, inside and outside the disc.

**Solution.** The field $1/r$, directed radially, is the field of a point source in the plane. Gauss's theorem in two dimensions therefore gives, for an axisymmetric pressure,

$$u_r(r)=-\frac{(1-2\nu)\,P(r)}{4\pi G\,r},\qquad P(r)=\int_0^r 2\pi r' p\,dr' .$$

*Outside.* Here $P(r)=P=\tfrac23\pi a^2p_0$, so $\varepsilon_r=-\varepsilon_\theta=(1-2\nu)P/(4\pi Gr^2)$. With $\sigma_z=0$,

$$\sigma_r=-\sigma_\theta=2G\varepsilon_r=\frac{(1-2\nu)p_0}{3}\,\frac{a^2}{r^2}.$$

*Inside.* Put $t=\sqrt{1-r^2/a^2}$. Then $P(r)=P(1-t^3)$ and

$$\varepsilon_\theta=\frac{u_r}{r}=-\frac{(1-2\nu)p_0}{6G}\,g,\qquad g=\frac{1-t^3}{1-t^2}.$$

The sum of the strains is

$$\varepsilon_r+\varepsilon_\theta=\frac1r\frac{d(ru_r)}{dr}=-\frac{(1-2\nu)p}{2G}.$$

Insert both into Hooke's law with $\sigma_z=-p$:

$$\sigma_r=\frac{(1-2\nu)p_0}{3}\,g-p,\qquad \sigma_\theta=-\frac{(1-2\nu)p_0}{3}\,g-2\nu p .$$

At $r=a$ both regions give $\sigma_r=(1-2\nu)p_0/3$.

## Problem 2. Where the pressure pulls hardest

Show that no in-plane tension of the pressure exceeds its edge value $(1-2\nu)p_0/3$.

**Solution.** Outside, $\sigma_r$ falls as $1/r^2$ or vanishes, and $\sigma_\theta\le0$. Inside, $\sigma_\theta\le0$ as well. For $\sigma_r$ use

$$g=\frac{1+t+t^2}{1+t}=1+\frac{t^2}{1+t}.$$

Hence

$$\frac{\sigma_r}{p_0}-\frac{1-2\nu}{3}=\frac{1-2\nu}{3}\,\frac{t^2}{1+t}-t .$$

For $t>0$, $t^2/(1+t)<t$ and $(1-2\nu)/3\le\tfrac13$, so the right side is negative. The radial stress inside stays below the edge value.

## Problem 3. A chord rule for the friction load

A tangential point force $Q$ along $+x$ at the origin displaces the surface by (Cerruti)

$$u_x=\frac{Q}{2\pi G\,s}\left[1-\nu+\nu\cos^2\varphi\right],\qquad u_y=\frac{Q}{2\pi G\,s}\,\nu\cos\varphi\sin\varphi ,$$

where $s$ is the distance from the force and $\varphi$ the direction angle. Reduce the displacement of the distributed load $q$ to an integral over angles.

**Solution.** Use polar coordinates $(s,\varphi)$ centred on the observed point. The area element $s\,ds\,d\varphi$ cancels $1/s$. The angular factors, called $k(\varphi)$, do not change under $\varphi\to\varphi+\pi$, so each full line through the point can be treated at once.

Let the line pass the disc centre at distance $\delta$. It cuts the disc in a chord of half-length $\ell=\sqrt{a^2-\delta^2}$. With $\tau$ measured from the chord's midpoint,

$$q=\frac{q_0}{a}\sqrt{\ell^2-\tau^2},\qquad \int_{-\ell}^{\ell}q\,d\tau=\frac{\pi q_0}{2a}\,(a^2-\delta^2).$$

Each displacement is therefore

$$u=\frac{q_0}{4Ga}\int k(\varphi)\,(a^2-\delta^2)\,d\varphi ,$$

taken once over all lines through the point that meet the disc.

## Problem 4. Friction stress inside the disc

Find the in-plane surface stresses of $q$ for $r\le a$.

**Solution.** For a point $(x,y)$ in the disc every line counts, so $0\le\varphi\le\pi$, and $\delta=x\sin\varphi-y\cos\varphi$. The integrals of the trigonometric products give

$$u_x=\frac{\pi q_0}{32Ga}\left[4(2-\nu)a^2-(4-3\nu)x^2-(4-\nu)y^2\right],\qquad u_y=\frac{\pi q_0}{16Ga}\,\nu xy .$$

The direct strains are

$$\varepsilon_x=-\frac{\pi q_0(4-3\nu)x}{16Ga},\qquad \varepsilon_y=\frac{\pi q_0\,\nu x}{16Ga}.$$

This load has $\sigma_z=0$. Hooke's law contains $4-3\nu-\nu^2=(4+\nu)(1-\nu)$, and the factor $1-\nu$ cancels:

$$\sigma_x=-\frac{\pi q_0}{8a}(4+\nu)\,x,\qquad \sigma_y=-\frac{\pi q_0}{8a}\,3\nu\,x .$$

The shear stress is

$$\tau_{xy}=G\left(\frac{\partial u_x}{\partial y}+\frac{\partial u_y}{\partial x}\right)=-\frac{\pi q_0}{8a}(2-\nu)\,y .$$

At the trailing edge $x=-a$, $y=0$ the friction gives the tension $\sigma_x=\pi q_0(4+\nu)/8$.

## Problem 5. The peak in the contact disc

Find the largest in-plane tension of the combined load for $r\le a$. "In-plane" means the normal stress on planes perpendicular to the surface.

**Solution.** The larger eigenvalue of a symmetric $2\times2$ matrix with diagonal entries $A,B$ and off-diagonal entry $C$ is $\tfrac12(A+B)+\tfrac12\sqrt{(A-B)^2+4C^2}$. For the friction stresses,

- $A+B$ is proportional to $-(4+4\nu)x$;
- $A-B$ is proportional to $-2(2-\nu)x$;
- $2C$ is proportional to $-2(2-\nu)y$.

The root therefore reduces to $2(2-\nu)r$, and the larger principal stress is

$$\sigma_1^{(q)}=\frac{\pi q_0}{8a}\left[-(2+2\nu)x+(2-\nu)r\right].$$

Since $-x\le r\le a$,

$$\sigma_1^{(q)}\le\frac{\pi q_0}{8}(4+\nu),$$

and the bound is reached at $(-a,0)$, along $x$.

The largest principal stress of a sum is at most the sum of the largest principal stresses. The pressure contributes at most $(1-2\nu)p_0/3$ by Problem 2. At $(-a,0)$ it reaches that bound, and its radial direction there is also $x$. Both bounds are met at the same point in the same direction, so

$$\boxed{\;\sigma_{\max}=p_0\left[\frac{1-2\nu}{3}+\frac{\pi\mu(4+\nu)}{8}\right]\;}$$

is the largest in-plane tension in the closed contact disc. It acts along the sliding direction at the trailing edge.

## Problem 6. Behind and ahead of the contact

Show that $\sigma_x$ on the free part of the sliding axis stays below $\sigma_{\max}$ when $\mu>0$.

**Solution.** Take a point on the $+x$ axis at $r=\rho a$, $\rho>1$. Put $S=\sqrt{\rho^2-1}$ and $\beta=\arcsin(1/\rho)$. Lines at angle $\varphi$ to the axis have $\delta=\rho a\sin\varphi$ and meet the disc for $|\varphi|\le\beta$. Define

$$J_0=\int_{-\beta}^{\beta}(1-\rho^2\sin^2\varphi)\,d\varphi=(2-\rho^2)\beta+S,$$

$$J_2=\int_{-\beta}^{\beta}(1-\rho^2\sin^2\varphi)\cos2\varphi\,d\varphi=\frac{\rho^2\beta}{2}+S\left(\frac1{\rho^2}-\frac12\right).$$

The chord rule gives, on the axis,

$$u_x=\frac{q_0a}{4G}\left[\left(1-\frac{\nu}{2}\right)J_0+\frac{\nu}{2}J_2\right].$$

At polar angle $\theta$ off the axis the line directions turn by $\theta$, so $u_y=\dfrac{\nu q_0a}{8G}\,J_2\sin2\theta$. At $\theta=0$ this yields $\varepsilon_y=\dfrac{\nu q_0}{4G}\dfrac{J_2}{\rho}$.

With $K=\rho\beta-S/\rho$ the derivatives are $J_0'=-2K$ and $J_2'=K-2S/\rho^3$. Then

$$\varepsilon_x=-\frac{q_0}{4G}\left[\left(2-\frac{3\nu}{2}\right)K+\frac{\nu S}{\rho^3}\right],\qquad \varepsilon_y=\frac{\nu q_0}{4G}\left[\frac K2+\frac{S}{\rho^3}\right],$$

and Hooke's law gives

$$\sigma_x=-q_0\,T(\rho),\qquad T(\rho)=\frac{4+\nu}{4}\,K+\frac{\nu S}{2\rho^3}.$$

*Ahead.* $K=\beta/\sin\beta-\cos\beta>0$, so $T>0$ and the friction compresses. The pressure adds at most $(1-2\nu)p_0/3$, so the total is below $\sigma_{\max}$.

*Behind.* $u_x$ is even in $x$ and $u_y$ odd, so $\sigma_x$ changes sign with $x$. The friction now gives the tension $+q_0T(\rho)$. Its slope is

$$T'=\frac{4+\nu}{4}\left[\beta-\frac1S-\frac1{\rho^2S}\right]+\frac{\nu(3-2\rho^2)}{2\rho^4S}.$$

Because $\beta=\arctan(1/S)<1/S$,

$$4\rho^4S\,T'<-(4+\nu)\rho^2+2\nu(3-2\rho^2)=6\nu-(4+5\nu)\rho^2<\nu-4<0 .$$

The friction tension falls steadily from $T(1)=\pi(4+\nu)/8$, which agrees with Problem 4. The total behind the contact,

$$\sigma_x(\rho)=p_0\left[\frac{1-2\nu}{3\rho^2}+\mu\,T(\rho)\right],$$

falls steadily from $\sigma_{\max}$.

## Problem 7. Bonding contact on a thick SiO$_2$ layer

A bonding contact presses with force $F=$ 0.3 N over a disc of radius $a=$ 20 µm and slides on a thick SiO$_2$ layer. Model premises:

- the layer is treated as the half-space above, with assumed Poisson ratio $\nu=$ 0.17;
- the pad metal passes the tractions $p$ and $q$ to the oxide unchanged, with assumed friction coefficient $\mu=$ 0.3;
- cratering starts when the largest in-plane surface tension reaches an assumed strength $\sigma_c=$ 200 MPa.

Find (a) the peak tension, (b) its profile behind the contact, (c) the friction coefficient and the force at which cratering starts, (d) the effect of reversing the sliding direction.

**Solution.**

**(a)** The total force is $F=\tfrac23\pi a^2p_0$, so

$$p_0=\frac{3F}{2\pi a^2}=\text{358}\ \text{MPa}.$$

| Part | Factor of $p_0$ | Stress (MPa) |
|---|---|---|
| pressure, $(1-2\nu)/3$ | 0.220 | 78.8 |
| friction, $\pi\mu(4+\nu)/8$ | 0.491 | 176 |
| sum | 0.711 | 255 |

The peak exceeds $\sigma_c$, so the model contact craters, with the crack starting at the trailing edge. Friction supplies the larger part of the tension.

**(b)** The profile of Problem 6 gives:

| $r/a$ behind the centre | $\sigma_x$ (MPa) |
|---|---|
| 1 | 255 |
| 3/2 | 77.2 |
| 2 | 42.0 |

**(c)** Set $\sigma_{\max}=\sigma_c$ at fixed $F$ and $a$ and solve for the friction coefficient:

$$\mu_c=\frac{8}{\pi(4+\nu)}\left[\frac{\sigma_c}{p_0}-\frac{1-2\nu}{3}\right]=\text{0.207} .$$

At fixed $a$ and $\mu$ the peak is proportional to $F$, so the limiting force is

$$F_c=F\,\frac{\sigma_c}{\sigma_{\max}}=\text{0.236}\ \text{N}.$$

**(d)** Reversing the sliding direction mirrors the load in $x$. With the same $p_0$, $a$ and $\mu$, the tension $\sigma_{\max}$ then acts at $(+a,0)$. A contact that slides back and forth along $x$ thus loads both ends of this diameter to the same peak, one in each half of the cycle.